# Counting and Bisecting Subband Edges in Layered Films: a program that tests the result

```python
# RESULT UNDER TEST
# A film of N layers has site energies a_j and interlayer hoppings b_j, so its
# subband edges are the eigenvalues of a symmetric tridiagonal matrix H.
# The number of edges below E equals the number of negative pivots
#     d_1 = a_1 - E,   d_j = a_j - E - b_(j-1)^2 / d_(j-1),
# and bisection on this count gives any single edge without diagonalising H.
# Energies in eV, lengths in nm unless a name says otherwise.
# Dense diagonalisation appears only as a reference and for layer weights.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

TINY = 1e-290          # replaces a vanishing pivot (with a minus sign)
TOL = 1e-12            # final bracket width of the bisection, eV


def pivots(energy, onsite, hop):
    """Pivots of H - energy, eliminated layer by layer."""
    result = []
    d = 1.0
    for j, a in enumerate(onsite):
        if j == 0:
            d = a - energy
        else:
            d = (a - energy) - (hop[j - 1] * hop[j - 1]) / d
        if abs(d) < TINY:
            d = -TINY
        result.append(d)
    return result


def count_below(energy, onsite, hop):
    return sum(d < 0 for d in pivots(energy, onsite, hop))


def bisect_edge(counter, k, lo, hi, history=None):
    """k-th edge (k = 1, 2, ...) and number of trial energies."""
    assert counter(lo) < k <= counter(hi)
    trials = 0
    while hi - lo > TOL:
        mid = 0.5 * (lo + hi)
        number = counter(mid)
        trials += 1
        if history is not None:
            history.append((mid, number))
        if number >= k:
            hi = mid
        else:
            lo = mid
    return 0.5 * (lo + hi), trials


def gershgorin(onsite, hop):
    reach = [0.0] + [abs(b) for b in hop] + [0.0]
    lo = min(a - reach[j] - reach[j + 1] for j, a in enumerate(onsite))
    hi = max(a + reach[j] + reach[j + 1] for j, a in enumerate(onsite))
    return lo - 1e-6, hi + 1e-6


def film_edge(k, onsite, hop, history=None):
    onsite = [float(a) for a in onsite]
    hop = [float(b) for b in hop]
    lo, hi = gershgorin(onsite, hop)
    return bisect_edge(lambda e: count_below(e, onsite, hop), k, lo, hi,
                       history)


def dense(onsite, hop):
    return np.diag(onsite) + np.diag(hop, 1) + np.diag(hop, -1)


def block_count(energy, blocks, links):
    """Same count when each layer carries several orbitals."""
    total = 0
    d = None
    for j, a in enumerate(blocks):
        new = a - energy * np.eye(len(a))
        if j > 0:
            new = new - links[j - 1].T @ np.linalg.solve(d, links[j - 1])
        d = 0.5 * (new + new.T)
        total += int(np.sum(np.linalg.eigvalsh(d) < 0))
    return total


# ---------- general tests of the count ----------
rng = np.random.default_rng(7)
checked = 0
for _ in range(200):
    size = int(rng.integers(1, 31))
    a = rng.normal(size=size)
    b = rng.normal(size=size - 1)
    if size > 4:
        b[size // 2] = 0.0                      # film cut into two parts
    levels = np.linalg.eigvalsh(dense(a, b))
    for energy in rng.uniform(-3, 3, 10):
        if np.min(np.abs(levels - energy)) < 1e-10:
            continue                            # reference is not sharp here
        assert count_below(energy, a, b) == np.sum(levels < energy)
        checked += 1
assert checked > 1900
assert count_below(0.0, [0.0, 0.0], [-0.35]) == 1   # first pivot is zero

for _ in range(40):
    size, orb = int(rng.integers(2, 9)), int(rng.integers(2, 4))
    blocks = [x + x.T for x in rng.normal(size=(size, orb, orb))]
    links = list(rng.normal(size=(size - 1, orb, orb)))
    full = np.zeros((size * orb, size * orb))
    for j in range(size):
        s = slice(j * orb, (j + 1) * orb)
        full[s, s] = blocks[j]
        if j < size - 1:
            r = slice((j + 1) * orb, (j + 2) * orb)
            full[s, r] = links[j]
            full[r, s] = links[j].T
    levels = np.linalg.eigvalsh(full)
    for energy in rng.uniform(-4, 4, 5):
        if np.min(np.abs(levels - energy)) > 1e-6:
            assert block_count(energy, blocks, links) == np.sum(levels < energy)

# ---------- example film: illustrative values, loosely based on InSe ----
# The one-band hopping gives an out-of-plane mass of about 0.16 m0, twice that
# of bulk InSe, so the one-band subband spacing is well below the real one.
q, hbar, m0 = const.e, const.hbar, const.m_e
layers = 8
spacing = 0.83            # nm
t = 0.35                  # eV, interlayer hopping of the conduction band
mass_plane = 0.14         # in-plane mass, free-electron masses
eps_r = 8.0               # out-of-plane permittivity
density = 2.0e12          # electrons per cm2
screening = 3.0           # nm, decay length of the gate field
top_shift = 0.10          # eV, extra energy on the outermost layer
temperature = 300.0       # K
mobility = 1000.0         # cm2/Vs
probe = -0.20             # eV, chosen energy for the count
kT = const.k * temperature / q
field = q * density * 1e4 / (const.epsilon_0 * eps_r) * 1e-9     # V/nm


def gated_onsite(n):
    z = spacing * np.arange(n)
    v = field * screening * (1 - np.exp(-z / screening))
    v[-1] += top_shift
    return v


onsite = gated_onsite(layers)
hop = np.full(layers - 1, -t)
H = dense(onsite, hop)
ref_levels, ref_states = np.linalg.eigh(H)
trace = []
edges, trials = [], []
for k in range(1, layers + 1):
    value, used = film_edge(k, onsite, hop, trace if k == 2 else None)
    edges.append(value)
    trials.append(used)
edges = np.array(edges)
assert np.max(np.abs(edges - ref_levels)) < 5e-12
low, high = gershgorin(onsite, hop)
assert trials[0] == math.ceil(math.log2((high - low) / TOL))

# pivots are ratios of leading minors
probe_pivots = pivots(probe, onsite, hop)
for j in range(1, layers + 1):
    minor = np.linalg.det(H[:j, :j] - probe * np.eye(j))
    assert math.isclose(np.prod(probe_pivots[:j]), minor, rel_tol=1e-9)
probe_count = count_below(probe, onsite, hop)
assert probe_count == np.sum(ref_levels < probe)

# the k-th state changes sign k - 1 times; pivots give amplitude ratios
for k in range(layers):
    signs = np.sign(ref_states[:, k])
    assert np.sum(signs[1:] != signs[:-1]) == k
ratio = ref_states[1:, 0] / ref_states[:-1, 0]
from_pivots = np.array(pivots(ref_levels[0], onsite, hop))[:-1] / t
assert np.allclose(ratio, from_pivots, rtol=1e-6)

# rounding bound, against 40-digit eigenvalues of the same stored matrix
mp.mp.dps = 40
sharp = sorted(mp.eigsy(mp.matrix(H.tolist()), eigvals_only=True))
bound = 5 * 2.0**-53 * t
for k, level in enumerate(sharp):
    below, above = float(level) - 4 * bound, float(level) + 4 * bound
    assert level - mp.mpf(below) > bound and mp.mpf(above) - level > bound
    assert count_below(below, onsite, hop) == k
    assert count_below(above, onsite, hop) == k + 1

# flat films: closed form, thickness dependence, and a very long chain
thickness_rows = []
for n in (2, 4, 8, 16):
    links_n = np.full(n - 1, -t)
    flat = [film_edge(k, np.zeros(n), links_n)[0] for k in range(1, n + 1)]
    closed = [-2 * t * math.cos(k * math.pi / (n + 1)) for k in range(1, n + 1)]
    assert np.max(np.abs(np.array(flat) - closed)) < 2e-12
    site = gated_onsite(n)
    thickness_rows.append((n, flat[0], film_edge(1, site, links_n)[0],
                           count_below(probe, site, links_n)))
long_n = 2000
long_site, long_hop = [0.0] * long_n, [-t] * (long_n - 1)
long_edge, long_trials = film_edge(1, long_site, long_hop)
assert abs(long_edge + 2 * t * math.cos(math.pi / (long_n + 1))) < 2e-12
long_count = count_below(-0.3, long_site, long_hop)
assert long_count == sum(-2 * t * math.cos(k * math.pi / (long_n + 1)) < -0.3
                         for k in range(1, long_n + 1))
minor_old, minor = 1.0, 0.3
for _ in range(long_n - 1):
    minor_old, minor = minor, 0.3 * minor - t * t * minor_old
assert minor == 0.0                              # plain minors underflow

# ---------- from the count to the electron density ----------
dos = mass_plane * m0 / (math.pi * hbar**2) * q * 1e-4   # per eV per cm2
box = 1e-6                                                # m
k_max = math.sqrt(2 * mass_plane * m0 * 0.1 * q) / hbar   # kinetic 0.1 eV
grid = np.arange(-150, 151) * 2 * math.pi / box
inside = np.sum(grid[:, None]**2 + grid[None, :]**2 < k_max**2)
assert abs(2 * inside / (box * 100)**2 / (dos * 0.1) - 1) < 0.01


def subband_densities(mu, levels):
    return dos * kT * np.logaddexp(0, (mu - np.asarray(levels)) / kT)


def fermi_level(levels):
    return brentq(lambda mu: subband_densities(mu, levels).sum() - density,
                  min(levels) - 1, max(levels) + 1, xtol=1e-14)


mu = fermi_level(edges)
share_second = subband_densities(mu, edges)[1] / density
start, stop, points = edges[0] - 0.01, mu + 25 * kT, 40000
step = (stop - start) / points
site_list, hop_list = onsite.tolist(), hop.tolist()
staircase = 0.0
for i in range(points):
    e = start + (i + 0.5) * step
    staircase += count_below(e, site_list, hop_list) / (
        1 + math.exp((e - mu) / kT))
# midpoint rule misplaces each stair by at most half a step
assert abs(dos * step * staircase / density - 1) < 1e-3

# ---------- sizes of neglected effects ----------
# conduction-valence mixing: two orbitals per layer, rough values
gap_mono, t_val, t_mix = 2.8, 0.40, 0.25
two_blocks = [np.diag([v, v - gap_mono]) for v in onsite]
two_links = [np.array([[-t, t_mix], [-t_mix, t_val]])] * (layers - 1)
assert block_count(-1.2, two_blocks, two_links) == layers
mixed = [bisect_edge(lambda e: block_count(e, two_blocks, two_links),
                     layers + k, -10.01, 10.02)[0] for k in (1, 2, 3)]
mix_shift = np.array(mixed) - edges[:3]


def bulk_conduction(phase, mix):
    c, s = math.cos(phase), math.sin(phase)
    return np.linalg.eigvalsh(np.array(
        [[-2 * t * c, 2j * mix * s],
         [-2j * mix * s, -gap_mono + 2 * t_val * c]]))[1]


def bulk_mass(mix):
    h = 1e-3
    curve = (bulk_conduction(h, mix) - 2 * bulk_conduction(0, mix)
             + bulk_conduction(-h, mix)) / h**2
    return hbar**2 / (curve * q * (spacing * 1e-9)**2) / m0


mass_single, mass_mixed = bulk_mass(0.0), bulk_mass(t_mix)
mass_formula = hbar**2 / (2 * t * q * (spacing * 1e-9)**2) / m0
assert abs(mass_single / mass_formula - 1) < 1e-5

# self-consistent charge: gate on the side of layer 1, no field beyond the film
extra = np.zeros(layers)
extra[-1] = top_shift
potential = onsite - extra
change = 1.0
for _ in range(300):
    levels, states = np.linalg.eigh(dense(potential + extra, hop))
    per_layer = states**2 @ subband_densities(fermi_level(levels), levels)
    beyond = per_layer.sum() - np.cumsum(per_layer)[:-1]
    target = np.concatenate(
        [[0.0], np.cumsum(field * spacing * beyond / density)])
    change = np.max(np.abs(target - potential))
    potential = potential + 0.3 * (target - potential)
assert change < 1e-9
z = spacing * np.arange(layers)
sheets = 0.5 * field * (z + 5.0) - 0.5 * field / density * (
    np.abs(z[:, None] - z[None, :]) @ per_layer)
assert np.max(np.abs(sheets - sheets[0] - potential)) < 1e-8
charge_shift = np.array([film_edge(k, potential + extra, hop)[0]
                         for k in (1, 2)]) - edges[:2]

# penetration into the gate dielectric: three barrier layers 3 eV up
barrier = 3.0
leaky = np.concatenate([[barrier] * 3, onsite])
leak_shift = np.array([film_edge(k, leaky, np.full(layers + 2, -t))[0]
                       for k in (1, 2)]) - edges[:2]
assert np.all(leak_shift < 0)                    # added layers lower edges

broadening = hbar / (mobility * 1e-4 * mass_plane * m0 / q) / q
oxide_field = field * eps_r / 3.9

# ---------- printed numbers ----------
print(f"layers {layers}, spacing {spacing} nm, hopping {t} eV")
print(f"in-plane mass {mass_plane} m0, permittivity {eps_r}")
print(f"density {density:.1e} cm^-2, temperature {temperature:.0f} K")
print(f"screening length {screening} nm, top-layer shift {top_shift} eV")
print(f"gate field at film face: {field * 10:.3f} MV/cm")
print("site energies (eV):", " ".join(f"{v:.4f}" for v in onsite))
print(f"probe energy: {probe:.2f} eV")
print("pivots (eV):", " ".join(f"{d:.4f}" for d in probe_pivots))
print(f"subbands below probe: {probe_count}")
print(f"Gershgorin bounds: {low:.4f} to {high:.4f} eV")
for i, (mid, number) in enumerate(trace[:6], 1):
    print(f"edge 2, trial {i}: E = {mid:.5f} eV, count {number}")
print(f"bracket width at stop: below {TOL:.0e} eV")
print(f"trial energies per edge: {trials[0]}")
print("edges 1-4 (eV):", " ".join(f"{e:.6f}" for e in edges[:4]))
print("edges 5-8 (eV):", " ".join(f"{e:.6f}" for e in edges[4:]))
print(f"largest gap to dense solver: "
      f"{np.max(np.abs(edges - ref_levels)):.1e} eV")
print(f"rounding bound on the count: {bound:.1e} eV")
for n, flat_1, gated_1, number in thickness_rows:
    print(f"N={n}: flat E1 {flat_1:.4f} eV, gated E1 {gated_1:.4f} eV, "
          f"below probe {number}")
print(f"{long_n} layers, flat: E1 = {long_edge:.9f} eV")
print(f"{long_n} layers: pivots for one edge {long_trials * long_n}")
print(f"{long_n} layers: count below -0.30 eV = {long_count}")
print(f"{long_n} layers: last plain minor in floating point = {minor}")
print(f"density of states per subband: {dos:.3e} /(eV cm^2)")
print(f"Fermi level: {mu:.4f} eV, {1e3 * (mu - edges[0]):.1f} meV above E1")
print(f"subbands below Fermi level: {count_below(mu, onsite, hop)}")
print(f"share of electrons in subband 2: {100 * share_second:.2f} %")
print(f"density from counted staircase: {dos * step * staircase:.4e} cm^-2")
print(f"spacing E2-E1: {1e3 * (edges[1] - edges[0]):.1f} meV")
print(f"thermal energy: {1e3 * kT:.1f} meV")
print(f"mobility {mobility:.0f} cm2/Vs: broadening {1e3 * broadening:.1f} meV")
print(f"mixing model: monolayer gap {gap_mono} eV, valence hopping "
      f"{t_val} eV, mixing {t_mix} eV")
print("mixing shift of E1, E2, E3 (meV):",
      " ".join(f"{1e3 * s:.1f}" for s in mix_shift))
print(f"out-of-plane mass: {mass_single:.3f} m0 single band, "
      f"{mass_mixed:.3f} m0 mixed")
print("self-consistent charge shift of E1, E2 (meV):",
      " ".join(f"{1e3 * s:.1f}" for s in charge_shift))
print(f"dielectric barrier {barrier} eV: shift of E1, E2 (meV):",
      " ".join(f"{1e3 * s:.1f}" for s in leak_shift))
print(f"field in SiO2 gate dielectric: {oxide_field * 10:.2f} MV/cm")
print("done: every assertion held")
```

It prints:

```
layers 8, spacing 0.83 nm, hopping 0.35 eV
in-plane mass 0.14 m0, permittivity 8.0
density 2.0e+12 cm^-2, temperature 300 K
screening length 3.0 nm, top-layer shift 0.1 eV
gate field at film face: 0.452 MV/cm
site energies (eV): 0.0000 0.0328 0.0577 0.0765 0.0908 0.1017 0.1099 0.2161
probe energy: -0.20 eV
pivots (eV): 0.2000 -0.3797 0.5803 0.0654 -1.5812 0.3792 -0.0132 9.7140
subbands below probe: 3
Gershgorin bounds: -0.6672 to 0.8099 eV
edge 2, trial 1: E = 0.07136 eV, count 4
edge 2, trial 2: E = -0.29792 eV, count 2
edge 2, trial 3: E = -0.48256 eV, count 1
edge 2, trial 4: E = -0.39024 eV, count 2
edge 2, trial 5: E = -0.43640 eV, count 2
edge 2, trial 6: E = -0.45948 eV, count 1
bracket width at stop: below 1e-12 eV
trial energies per edge: 41
edges 1-4 (eV): -0.583822 -0.456341 -0.264659 -0.031014
edges 5-8 (eV): 0.213929 0.439618 0.620794 0.747084
largest gap to dense solver: 3.4e-13 eV
rounding bound on the count: 1.9e-16 eV
N=2: flat E1 -0.3500 eV, gated E1 -0.2898 eV, below probe 1
N=4: flat E1 -0.5663 eV, gated E1 -0.5149 eV, below probe 1
N=8: flat E1 -0.6578 eV, gated E1 -0.5838 eV, below probe 3
N=16: flat E1 -0.6881 eV, gated E1 -0.5921 eV, below probe 6
2000 layers, flat: E1 = -0.699999137 eV
2000 layers: pivots for one edge 82000
2000 layers: count below -0.30 eV = 718
2000 layers: last plain minor in floating point = 0.0
density of states per subband: 5.848e+13 /(eV cm^2)
Fermi level: -0.5583 eV, 25.5 meV above E1
subbands below Fermi level: 1
share of electrons in subband 2: 1.45 %
density from counted staircase: 1.9998e+12 cm^-2
spacing E2-E1: 127.5 meV
thermal energy: 25.9 meV
mobility 1000 cm2/Vs: broadening 8.3 meV
mixing model: monolayer gap 2.8 eV, valence hopping 0.4 eV, mixing 0.25 eV
mixing shift of E1, E2, E3 (meV): 14.3 43.3 66.6
out-of-plane mass: 0.158 m0 single band, 0.102 m0 mixed
self-consistent charge shift of E1, E2 (meV): 3.9 -0.3
dielectric barrier 3.0 eV: shift of E1, E2 (meV): -2.3 -4.5
field in SiO2 gate dielectric: 0.93 MV/cm
done: every assertion held
```
